# Weibull slope of dielectric breakdown in a columnar percolation model: a program that tests the result

```python
# Result under test: a device of N independent columns, each of n cells, fails
# when all cells of any one column are defective. If a cell is defective with
# probability p = (t/tau)^a, the low-failure Weibull slope is a*n.
# Symbols: F = device failure probability, W = ln(-ln(1-F)) = weibit,
# q = p^n = column failure probability, y = -ln(1-F)/N, s = (t/tau)^a.
# Two cell laws: "power" p = s (t <= tau), "saturating" p = 1 - exp(-s).
import itertools
import numpy as np
from scipy.optimize import brentq


def cell_probability(x, a, law):
    """Defect probability of one cell at reduced time x = t/tau."""
    s = x**a
    return s if law == "power" else -np.expm1(-s)


def weibit(x, a, n, N, law):
    q = cell_probability(x, a, law)**n
    return np.log(-N*np.log1p(-q))


def numerical_slope(x, a, n, N, law, h=1e-4):
    upper = weibit(x*np.exp(h), a, n, N, law)
    lower = weibit(x*np.exp(-h), a, n, N, law)
    return (upper - lower)/(2*h)


def derived_slope(x, a, n, law):
    s = x**a
    y = -np.log1p(-cell_probability(x, a, law)**n)
    slope = a*n*np.expm1(y)/y
    return slope if law == "power" else slope*s/np.expm1(s)


def derived_time(F, a, n, N, law):
    """Reduced time at which the device failure probability equals F."""
    q = -np.expm1(np.log1p(-F)/N)
    p = q**(1/n)
    s = p if law == "power" else -np.log1p(-p)
    return s**(1/a)


def root_time(F, a, n, N, law):
    """The same time, found by numerical root search on the weibit."""
    target = np.log(-np.log1p(-F))
    log_x = brentq(lambda u: weibit(np.exp(u), a, n, N, law) - target,
                   -25.0, -0.01, xtol=1e-13)
    return np.exp(log_x)


# Exhaustive enumeration of all defect configurations of a small lattice
small_N, small_n, small_p = 3, 3, 0.6
enumerated = 0.0
for state in itertools.product((0, 1), repeat=small_N*small_n):
    lattice = np.array(state).reshape(small_N, small_n)
    if lattice.all(axis=1).any():
        k = sum(state)
        enumerated += small_p**k*(1 - small_p)**(small_N*small_n - k)
weakest_link = 1 - (1 - small_p**small_n)**small_N
assert abs(enumerated - weakest_link) < 1e-12

# Local slope: finite differences against the derived expressions
for law in ("power", "saturating"):
    for a, n in ((0.4, 10), (0.7, 3), (1.3, 2)):
        for q in (1e-6, 0.1, 0.6):
            x = q**(1/(a*n))
            num = numerical_slope(x, a, n, 50, law)
            assert abs(num/derived_slope(x, a, n, law) - 1) < 1e-5

# Leading corrections to a*n, and the exactly Weibull case n = 1
a, n, small = 0.7, 3, 1e-3
ratio = numerical_slope(small**(1/(a*n)), a, n, 50, "power")/(a*n)
assert abs(ratio - 1 - small/2) < 2e-6
ratio = numerical_slope(small**(1/a), a, n, 50, "saturating")/(a*n)
assert abs(ratio - 1 + small/2) < 2e-6
for x in (0.01, 0.5, 1.5):
    assert abs(numerical_slope(x, a, 1, 50, "saturating") - a) < 1e-6


# Simulation: cell failure times, maximum in a column, minimum over columns
def simulate(a, n, N, devices, law, rng):
    lives = []
    for _ in range(devices//1000):
        u = rng.random((1000, N, n))
        s = u if law == "power" else -np.log1p(-u)
        lives.append((s**(1/a)).max(axis=2).min(axis=1))
    return np.sort(np.concatenate(lives))


def fitted_weibull_slope(times):
    """Maximum-likelihood Weibull slope of a complete sample."""
    log_t = np.log(times/np.median(times))

    def condition(b):
        w = np.exp(b*log_t)
        return (w*log_t).sum()/w.sum() - 1/b - log_t.mean()
    return brentq(condition, 0.2, 10.0)


sim_a, sim_n, sim_N, devices = 0.4, 5, 200, 20000
rng = np.random.default_rng(12345)
fit, distance = {}, {}
for law in ("power", "saturating"):
    times = simulate(sim_a, sim_n, sim_N, devices, law, rng)
    model = -np.expm1(-np.exp(weibit(times, sim_a, sim_n, sim_N, law)))
    rank = np.arange(devices)
    distance[law] = max(np.max(model - rank/devices),
                        np.max((rank + 1)/devices - model))
    # bound exceeded by chance in about one sample in ten thousand
    assert distance[law] < 2.2/np.sqrt(devices)
    fit[law] = fitted_weibull_slope(times)
# statistical error of the fitted slope is about 0.6 percent
assert abs(fit["power"]/(sim_a*sim_n) - 1) < 0.03
assert fit["saturating"] < 0.9*sim_a*sim_n

# Worked example: dielectric between two parallel metal lines, treated as
# strictly separate straight columns. For n = 10 the values of p reached here
# are too large to neglect paths that step sideways between columns, so the
# lives and local slopes are those of the column model, not of a real film.
spacing_nm, cell_nm, height_nm, length_nm = 20.0, 2.0, 50.0, 1.0e6
a, tau_h = 0.4, 1.0e6
n = round(spacing_nm/cell_nm)
N = height_nm*length_nm/cell_nm**2
F63 = 1 - np.exp(-1)
fractions = (F63, 1e-2, 1e-4, 1e-6)
for law in ("power", "saturating"):
    for F in fractions:
        for cells in (n, n//2):
            found = root_time(F, a, cells, N, law)
            assert abs(found/derived_time(F, a, cells, N, law) - 1) < 1e-8

life = {F: tau_h*derived_time(F, a, n, N, "power") for F in fractions}
simple_t63 = tau_h*N**(-1/(a*n))
assert abs(life[F63]/simple_t63 - 1) < 1e-6
length_factor = 1000
long_t63 = tau_h*root_time(F63, a, n, length_factor*N, "power")
assert abs(long_t63/life[F63]/length_factor**(-1/(a*n)) - 1) < 1e-6
thin = {F: tau_h*derived_time(F, a, n//2, N, "power") for F in fractions}
thin_slope = numerical_slope(thin[1e-4]/tau_h, a, n//2, N, "power")
assert abs(thin_slope - a*n/2) < 1e-5

print("Simulation: a =", sim_a, " n =", sim_n, " N =", sim_N,
      " devices =", devices)
print(f"  limiting slope a*n = {sim_a*sim_n:.3f}")
for law in fit:
    print(f"  {law} law: fitted slope = {fit[law]:.3f}, "
          f"largest CDF difference = {distance[law]:.4f}")
print(f"Enumeration, N=3, n=3, p={small_p}: F = {enumerated:.6f}, "
      f"formula = {weakest_link:.6f}")
print(f"Example: spacing = {spacing_nm:.0f} nm, cell edge = {cell_nm:.0f} nm")
print(f"  height = {height_nm:.0f} nm, length = {length_nm*1e-6:.0f} mm")
print(f"  a = {a}, tau = {tau_h:.1e} h, n = {n}, N = {N:.3e}")
print(f"  limiting slope a*n = {a*n:.3f}")
print("Power law, life at failure fraction F:")
for F in fractions:
    print(f"  F = {F:.3e}: n = {n}: {life[F]:.4g} h; "
          f"n = {n//2}: {thin[F]:.4g} h")
print(f"  slope for n = {n//2}: {thin_slope:.3f}")
print(f"  line {length_factor} times longer: t63 = {long_t63:.4g} h, "
      f"ratio = {long_t63/life[F63]:.4f}")

print("Local slope at failure fraction F, n =", n)
sat_slope, sat_life = {}, {}
for F in fractions:
    x_power = derived_time(F, a, n, N, "power")
    x_sat = derived_time(F, a, n, N, "saturating")
    slope_power = numerical_slope(x_power, a, n, N, "power")
    sat_slope[F] = numerical_slope(x_sat, a, n, N, "saturating")
    sat_life[F] = tau_h*x_sat
    p = cell_probability(x_sat, a, "saturating")
    assert abs(slope_power - a*n) < 1e-5
    assert sat_slope[F] < a*n
    print(f"  F = {F:.3e}: power {slope_power:.4f}, "
          f"saturating {sat_slope[F]:.4f}, p = {p:.4f}")
estimate = a*n*(1 - 0.5*(1e-6/N)**(1/n))
assert abs(estimate/sat_slope[1e-6] - 1) < 2e-3
print(f"  leading-order saturating slope at F = 1e-6: {estimate:.4f}")

# Extrapolation from the 63 percent point to one failure in a million
hazard = -np.log1p(-1e-6)
line_local = sat_life[F63]*hazard**(1/sat_slope[F63])
line_limit = sat_life[F63]*hazard**(1/(a*n))
assert line_local < sat_life[1e-6] < line_limit
print("Saturating law, extrapolation from t63 to F = 1e-6:")
print(f"  t63 = {sat_life[F63]:.4g} h")
print(f"  true model life = {sat_life[1e-6]:.1f} h")
print(f"  line with local slope at 63 percent = {line_local:.1f} h")
print(f"  line with slope a*n = {line_limit:.1f} h")
print("all assertions hold")
```

Printed output:

```
Simulation: a = 0.4  n = 5  N = 200  devices = 20000
  limiting slope a*n = 2.000
  power law: fitted slope = 1.997, largest CDF difference = 0.0071
  saturating law: fitted slope = 1.606, largest CDF difference = 0.0044
Enumeration, N=3, n=3, p=0.6: F = 0.518110, formula = 0.518110
Example: spacing = 20 nm, cell edge = 2 nm
  height = 50 nm, length = 1 mm
  a = 0.4, tau = 1.0e+06 h, n = 10, N = 1.250e+07
  limiting slope a*n = 4.000
Power law, life at failure fraction F:
  F = 6.321e-01: n = 10: 1.682e+04 h; n = 5: 282.8 h
  F = 1.000e-02: n = 10: 5325 h; n = 5: 28.36 h
  F = 1.000e-04: n = 10: 1682 h; n = 5: 2.828 h
  F = 1.000e-06: n = 10: 531.8 h; n = 5: 0.2828 h
  slope for n = 5: 2.000
  line 1000 times longer: t63 = 2991 h, ratio = 0.1778
Local slope at failure fraction F, n = 10
  F = 6.321e-01: power 4.0000, saturating 3.5816, p = 0.1951
  F = 1.000e-02: power 4.0000, saturating 3.7429, p = 0.1232
  F = 1.000e-04: power 4.0000, saturating 3.8405, p = 0.0777
  F = 1.000e-06: power 4.0000, saturating 3.9003, p = 0.0490
  leading-order saturating slope at F = 1e-6: 3.9020
Saturating law, extrapolation from t63 to F = 1e-6:
  t63 = 2.195e+04 h
  true model life = 566.2 h
  line with local slope at 63 percent = 463.7 h
  line with slope a*n = 694.2 h
all assertions hold
```
